PROBLEM

A carbon nanotube channel lies in series with a Cr thin-film resistor, and a constant voltage V₀ drives the pair. A capacitor shunts the nanotube.

Given: resistance of the Cr film R = 10⁶ Ω; shunt capacitance C = 1 pF; mean current I = 100 nA; transferred charge q = 625000 electrons. Assumed for the model nanotube: g = 4 modes, counting spin and orbital degeneracy, each with transmission probability T = 0.6.

Let N be the number of transmission attempts made while q electrons pass.
(a) Find the duration τ of the count and the mean voltage across the nanotube.
(b) For ideal current bias, find the distribution of N, its mean and standard deviation, and the standard deviation of the voltage averaged over τ.
(c) Find how the finite R changes that standard deviation.
(d) Find the skewness of N for ideal current bias.

Premises: zero temperature; T independent of energy; independent modes; a resistor without noise of its own; a count that is long compared with the relaxation time of the circuit. Conventions: e > 0, V is the voltage across the nanotube alone, and ⟨…⟩ is an average over repeated counts.

SOLUTION, AS MARGIN COMMENTS

1. Beside "number of attempts".
At constant V, the Levitov–Lesovik formula gives binomial charge statistics, with eV/h attempts per unit time in each mode. When V varies slowly on the scale h/(eV), the attempts add up to

N = (ge/h) ∫V dt.

The factor g belongs here because ∫V dt is common to all modes. The integral is continuous and N is an integer; an unfinished time slot leaves a mismatch confined to an interval of length g. This shifts the standard deviation of N by at most g/2 = 2.00, a bound that does not grow with q.

2. Beside "mean voltage".
The mean charge per attempt is T, so I = (ge²/h)T⟨V⟩. The channel resistance is

R_ch = h/(ge²T) = 1.08 × 10⁴ Ω.

Hence ⟨V⟩ = I R_ch = 1.08 mV. The duration is τ = qe/I = 1.00 µs, and the source must supply V₀ = I(R + R_ch) = 0.101 V.

3. Beside "slowly varying".
One time slot lasts h/(e⟨V⟩) = 3.85 ps. The capacitor relaxes through R and R_ch in parallel, in the time C R R_ch/(R + R_ch) = 10.6 ns. This is longer than a slot and shorter than τ.

The binomial law also presupposes that the impedance seen by the channel at ω = e⟨V⟩/ħ is small compared with h/e². That impedance is at most 1/(ωC) = 0.612 Ω, against h/e² = 2.58 × 10⁴ Ω. The stored charge has a stationary variance, whereas the variance of N found below grows with τ. The stored charge is therefore dropped from the charge balance of a long count.

4. Beside "why N − 1 and q − 1".
Under voltage bias N is fixed and q is random. Under current bias q is fixed, and the count stops at the q-th success. The last attempt is therefore a success, and the other q − 1 successes can be placed freely among the first N − 1 attempts:

P(N) = binom(N−1, q−1) T^q (1−T)^(N−q), N = q, q+1, …

This is the Pascal distribution. Using binom(N, q) instead would also count sequences in which the q-th electron had passed before the last attempt.

5. Beside "functional inverse".
For one attempt with outcome x = 0 or 1, define S(λ) = ln⟨e^(λx)⟩ = ln[1 + T(e^λ − 1)]. Then ⟨e^(λx − S)⟩ = 1. After n attempts with q_n successes, the product e^(λq_n − nS) still has mean 1.

For λ ≥ 0 we have S ≥ 0, so this product stays between 0 and e^(λq) up to the stop. The optional stopping theorem then allows n to be replaced by the random N:

⟨e^(−N S(λ))⟩ = e^(−λq).

Set S(λ) = w and solve for λ, which gives e^λ = 1 + (e^w − 1)/T. Thus

⟨e^(−wN)⟩ = [T/(e^w − 1 + T)]^q.

Expanding in powers of e^(−w) returns the Pascal probabilities. With μ = −w, the generating function per electron is

G(μ) = (1/q) ln⟨e^(μN)⟩ = −S⁻¹(−μ) = ln{T e^μ/[1 − (1−T)e^μ]}.

Both minus signs are part of the inversion. The sum that defines ⟨e^(μN)⟩ converges for (1−T)e^μ < 1. This range includes a neighbourhood of μ = 0, so G can be differentiated there.

6. Beside "mean and variance".
The first two derivatives of qG at μ = 0 are

⟨N⟩ = q/T = 1.0417 × 10⁶,
Var N = q(1−T)/T².

The standard deviation is σ_N = √[q(1−T)]/T = 833 attempts. Since the averaged voltage is V_τ = hN/(geτ), its standard deviation is

σ_V = hσ_N/(geτ) = 0.860 µV.

7. Beside "in series with a resistor".
With finite R, neither q nor N is fixed. Kirchhoff's law, integrated over τ, gives

V₀τ = eRq + (h/(ge))N.

Define κ = ge²R/h = 155. Then q + N/κ is fixed, and the count stops when this sum reaches V₀τ/(eR). The last step can overshoot by less than 1 + 1/κ, which is dropped for a long count.

Let ξ = q − TN. Wald's identities for independent attempts give ⟨ξ⟩ = 0 and Var ξ = T(1−T)⟨N⟩, whatever the voltage did in response to earlier attempts. Eliminating q gives

(T + 1/κ)N = constant − ξ,
Var N = ⟨q⟩(1−T)/(T + 1/κ)².

For κT → ∞ this becomes the Pascal variance. Because κT = R/R_ch, current bias means R ≫ R_ch. Here R/R_ch = 93.0, and the averaged voltage has the standard deviation

σ_V′ = 0.851 µV,

which is 1.06 % below the ideal value.

As a check in circuit terms, the same result reads σ_V′² = eI(1−T)R_∥²/τ, with R_∥ = R R_ch/(R + R_ch). This is the partitioned shot noise of the channel acting on the two resistances in parallel.

8. Beside "just convert the current noise".
For ideal current bias, N = (q − ξ)/T. Inserting the variance that ξ has at a fixed number q/T of attempts reproduces the Pascal variance. The same replacement fails for the third cumulant. At fixed N, the third cumulant of the charge is NT(1−T)(1−2T), and the conversion would give −q(1−T)(1−2T)/T³. The third derivative of qG gives instead

c₃ = q(1−T)(2−T)/T³.

The two differ by 3q(1−T)²/T³, because ξ at the random stop is not distributed like ξ at a fixed number of attempts. The skewness is

c₃/σ_N³ = (2−T)/√[q(1−T)] = 0.00280.

It is positive: the longer tail lies on the side of many attempts, that is, of high voltage.

ANSWERS

(a) τ = 1.00 µs and ⟨V⟩ = 1.08 mV.
(b) N follows the Pascal distribution with ⟨N⟩ = 1.0417 × 10⁶ and σ_N = 833; the averaged voltage has σ_V = 0.860 µV.
(c) The Cr resistor lowers the latter to 0.851 µV.
(d) The skewness of N is 0.00280.